\section*{Why negative capacitance barely sharpens an ideal fully depleted transistor}

\section*{The voltage budget}

\textbf{Q:} A ferroelectric with negative capacitance is supposed to amplify the gate voltage. When I simulate one on a long, undoped double-gate transistor, the subthreshold swing hardly moves. Where did the amplification go?

\textbf{A:} It needs charge to work on, and below threshold this transistor supplies almost none. Let $Q$ be the magnitude of the mobile electron charge per area belonging to one gate. The film is undoped and has no traps, so $Q$ is also the charge on that gate. Count voltages from flat band and add the drops across film, oxide and ferroelectric:
\begin{equation}
V_g=\psi_s(Q)+\frac{Q}{C_{ox}}+V_{fe}(Q).
\end{equation}
Here $\psi_s$ is the surface potential and $C_{ox}$ the oxide capacitance per area. Define $C_s=dQ/d\psi_s$ and $1/C_{fe}=dV_{fe}/dQ$, which is negative. The body factor is
\begin{equation}
\frac{dV_g}{d\psi_s}=1+C_s\left(\frac1{C_{ox}}-\frac1{|C_{fe}|}\right).
\end{equation}
As $C_s\to0$ it tends to one, whatever finite value the bracket has. A voltage step on the gate then appears whole at the channel, with or without the ferroelectric. Little was being lost, so there is little to recover.

\textbf{Q:} I measure current, though, not surface potential. What does this say about the swing?

\textbf{A:} At small drain bias $V_D$ and constant mobility $\mu$, a channel of width $W$ and length $L$ carries $I=\mu(W/L)QV_D$, so $d\ln I=dQ/Q$. The swing is the gate voltage per decade of current:
\begin{align}
S&=\frac{dV_g}{d\log_{10}I}=\ln10\;Q\,\frac{dV_g}{dQ}\nonumber\\
&=\ln10\left[\frac{Q}{C_s}+\frac{Q}{C_{ox}}-\frac{Q}{|C_{fe}|}\right].
\label{swing}
\end{align}
The ferroelectric lowers the swing by
\begin{equation}
\Delta S=\ln10\,\frac{Q}{|C_{fe}|}.
\label{saving}
\end{equation}
For a linear ferroelectric this is $\ln10$ times the voltage it contributes. One decade further down in current, the saving is ten times smaller.

\section*{The thermal term}

\textbf{Q:} If $C_s$ is nearly zero, why doesn't $Q/C_s$ blow up?

\textbf{A:} Because $Q$ vanishes with it. Take classical electrons and neglect holes. Let $x$ run from the film centre to the surface at $x=h$, half the film thickness, and write $\phi_t=kT/q$. With centre potential $\psi_0$, centre density $n_0=n_ie^{\psi_0/\phi_t}$ and film permittivity $\varepsilon$, Poisson's equation is
\begin{equation}
\psi''=\frac{qn_0}{\varepsilon}e^{(\psi-\psi_0)/\phi_t},\qquad \psi'(0)=0.
\end{equation}
Try $\psi=\psi_0-2\phi_t\ln\cos(\theta x/h)$. Then $\psi'=(2\phi_t\theta/h)\tan(\theta x/h)$ and $\psi''=(2\phi_t\theta^2/h^2)\sec^2(\theta x/h)$. The exponential on the right is also $\sec^2(\theta x/h)$, so the trial function solves the equation if $\theta^2=qn_0h^2/(2\varepsilon\phi_t)$. Gauss's law at the surface gives
\begin{equation}
Q=\varepsilon\psi'(h)=\frac{2\varepsilon\phi_t}{h}\,\theta\tan\theta .
\end{equation}
Since $\psi_0=\phi_t\ln(n_0/n_i)$ and $n_0\propto\theta^2$, the surface potential is $\psi_s=2\phi_t(\ln\theta-\ln\cos\theta)$ plus a constant. Differentiate both quantities:
\begin{align}
\frac{d\psi_s}{d\theta}&=2\phi_t\left(\frac1\theta+\tan\theta\right),\\
\frac{d\ln Q}{d\theta}&=\frac1\theta+\frac1{\sin\theta\cos\theta}.
\end{align}
Their ratio is $d\psi_s/d\ln Q=Q/C_s$. Multiplying numerator and denominator by $\theta$,
\begin{equation}
\frac{Q}{C_s}=\phi_t\,g,\qquad g=\frac{2(1+\theta\tan\theta)}{1+\theta/(\sin\theta\cos\theta)}.
\end{equation}
For $\theta\to0$, deep below threshold, $g\to1$ and $C_s\to Q/\phi_t$. For $\theta\to\pi/2$, strong inversion, both $\theta\tan\theta$ and $\theta/(\sin\theta\cos\theta)$ grow as $\theta/\cos\theta$, so $g\to2$.

The swing therefore tends to $\ln10\,\phi_t$. That limit comes from the Boltzmann factor relating density to potential inside the film, and the gate stack does not enter it.

\section*{Numbers}

\textbf{Q:} How small is the saving for a plausible hafnium-zirconium oxide layer?

\textbf{A:} Grant the layer a uniform, quasi-static Landau response, with displacement $D=Q$:
\begin{equation}
E=-|\alpha|D+\beta D^3 .
\end{equation}
The field vanishes at the remanent polarization $P_r$, so $\beta=|\alpha|/P_r^2$. Its extremum is at $D=P_r/\sqrt3$, where $|E|=(|\alpha|P_r/\sqrt3)(1-\tfrac13)$. Setting this equal to the coercive field $E_c$ gives
\begin{equation}
|\alpha|=\frac{3\sqrt3}{2}\frac{E_c}{P_r}.
\end{equation}
For a layer of thickness $t$, $1/|C_{fe}|=t(|\alpha|-3\beta Q^2)$.

Take rough values: $P_r=20\ \mu$C/cm$^2$, $E_c=1$ MV/cm, $t=10$ nm, 0.7 nm of SiO$_2$, a 6 nm silicon film and 300 K. Then $|\alpha|=1.30\times10^9$ m/F, and at small charge $C_{fe}=-7.70\ \mu$F/cm$^2$. The oxide has $C_{ox}=4.93\ \mu$F/cm$^2$. Together they act as
\begin{equation}
C_{ins}=\left(\frac1{4.93}-\frac1{7.70}\right)^{-1}\approx13.7\ \mu\mathrm{F/cm^2},
\end{equation}
nearly three times the oxide alone.

Define threshold by $Q_t=C_{ox}\phi_t=0.1275\ \mu$C/cm$^2$, the charge that drops one thermal voltage across the oxide. One decade below it, equation (\ref{saving}) gives
\begin{equation}
\Delta S=2.303\times\frac{0.01275}{7.70}\ \mathrm V\approx3.8\ \mathrm{mV/dec}.
\end{equation}
Integrating Poisson's equation numerically and differencing $V_g$ against $\log_{10}Q$ gives these swings, in mV/dec:
\begin{center}
\begin{tabular}{cccc}
$Q/Q_t$ & oxide only & with ferroelectric & saved\\
$10^{-4}$ & 59.535 & 59.531 & 0.004\\
$10^{-2}$ & 60.40 & 60.02 & 0.38\\
$10^{-1}$ & 68.2 & 64.4 & 3.8\\
$1$ & 140.7 & 102.5 & 38.1
\end{tabular}
\end{center}
The thermal limit is 59.53 mV/dec. The saving is large only where the swing has already left that limit. Quantum confinement and Fermi statistics, left out here, would raise both swings by about 2 mV/dec at $Q_t/10$ and about 26 mV/dec at $Q_t$ for a (100) film with hard walls (22 with penetration into the oxide, 29 for a (110) film). The saved column depends only on $Q$ and does not change.

\textbf{Q:} So is the layer useless?

\textbf{A:} Not in this model. Climbing the five decades up to $Q_t$ takes 334.2 mV without the layer and 317.7 mV with it. The difference is $Q_t/|C_{fe}|\approx17$ mV, and nine tenths of it is gained in the last decade, because it is proportional to charge. At an on-state charge of $1\ \mu$C/cm$^2$ the same layer saves 130 mV. The benefit is a lower gate voltage for a given on-state charge.

\textbf{Q:} My drain is usually saturated. Does that help?

\textbf{A:} It halves the saving at the same source charge. Let $V$ be the electron quasi-Fermi potential along the channel, zero at the source. The density depends on $\psi-V$, so the local charge depends on $V_g-V$, and $I\propto\int_0^{V_D}Q(V_g-V)\,dV$. Differentiation gives $dI/dV_g\propto Q_S-Q_D\approx Q_S$, the source charge, since the drain end is nearly empty. Changing the integration variable to $Q$,
\begin{equation}
I\propto\int_0^{Q_S}Q\,\frac{dV_g}{dQ}\,dQ .
\end{equation}
A linear ferroelectric contributes $-Q_S^2/(2|C_{fe}|)$ to this integral. Since $S=\ln10\,I/(dI/dV_g)$, it lowers the swing by $\ln10\,Q_S/(2|C_{fe}|)$. At $Q_S=Q_t/10$, numerical integration along the channel gives 63.9 mV/dec without the layer and 62.0 with it.

\section*{A stronger ferroelectric}

\textbf{Q:} Why not thicken the layer until $C_{ins}$ is negative? The body factor would fall below one.

\textbf{A:} It would, but hysteresis limits how far. If $dV_g/dQ$ turns negative anywhere in the operating range, one gate voltage corresponds to several charges and the device jumps between them. Since $1/C_s$ falls as charge grows, a linear ferroelectric meets the tightest condition at the largest charge. Operation up to an on-state charge $Q_{on}$ therefore requires
\begin{equation}
\frac1{|C_{fe}|}\le\frac1{C_{ox}}+\frac1{C_{s,on}},
\end{equation}
with $C_{s,on}$ the film capacitance at $Q_{on}$. Insert the largest allowed value into equation (\ref{swing}). The oxide terms cancel, leaving
\begin{equation}
S\ge\ln10\left[\frac{Q}{C_s}-\frac{Q}{C_{s,on}}\right]
=\ln10\,\frac{Q}{C_s}\left(1-\frac{C_s}{C_{s,on}}\right).
\label{floor}
\end{equation}
The swing can thus fall below the film's own term $\ln10\,Q/C_s$ by at most the fraction $C_s/C_{s,on}$. At $Q_t/100$ this fraction is $0.0491/20.28\approx0.24\%$ for $Q_{on}=1\ \mu$C/cm$^2$. The floor is 59.66 mV/dec, reached with a 19.4 nm layer. It lies slightly above the thermal limit because $g$ already exceeds one at this charge.

The cubic Landau term changes the limit, since the negative capacitance weakens as charge grows. The largest thickness is then the minimum over $Q$ of
\begin{equation}
\frac{1/C_{ox}+1/C_s(Q)}{|\alpha|-3\beta Q^2}.
\end{equation}
Searching numerically up to $5\ \mu$C/cm$^2$ puts the minimum at $2.4\ \mu$C/cm$^2$ and the thickness at 18.0 nm. This is below 19.4 nm because the charge range is wider and $1/C_s$ falls with charge. The swing at $Q_t/100$ is then 59.72 mV/dec, against 60.40 with oxide alone. Even the thickest hysteresis-free layer gains only 0.7 mV/dec there. Its large effect comes above threshold, where $dV_g/dQ$ becomes small: at $1\ \mu$C/cm$^2$ the swing is about 45 mV/dec, below the thermal limit.

These thicknesses and the 45 mV/dec rest on classical electrons. At such charges a 6 nm film is degenerate and confined, which lowers $C_s$. A Schr\"odinger--Poisson estimate for a (100) film (confinement masses 0.92 and 0.19 of the free-electron mass) with hard walls gives $C_{s,on}\approx7\ \mu$F/cm$^2$ instead of 20, and moves the Landau limit from 18 to about 25 nm. The gain at $Q_t/100$ still stays below 1 mV/dec. At $1\ \mu$C/cm$^2$ the swing with this thicker layer is about 62 mV/dec, no longer below the thermal limit. It drops below that limit only at higher charge, towards the point where $dV_g/dQ$ vanishes. The 62 is a small difference of large terms. Letting the wave functions penetrate the oxide gives about 71 mV/dec with a limit near 24 nm, and a (110) film gives about 86 with a limit near 26 nm. The gain at $Q_t/100$ stays below 1 mV/dec in both cases. All these thicknesses keep $P_r$ and $E_c$ fixed, whereas hafnium-zirconium oxide tends to lose remanent polarization when grown this thick.

\section*{When there is charge below threshold}

\textbf{Q:} Then why would the same layer help a bulk transistor?

\textbf{A:} A doped substrate has a depletion charge that grows with $\psi_s$. The gate must supply it even when few mobile electrons are present. In weak inversion the mobile charge still follows $d\ln Q\approx d\psi_s/\phi_t$, but the semiconductor capacitance is now $C_d+Q/\phi_t$, with $C_d$ the depletion capacitance. Multiplying the body factor by $\ln10\,\phi_t$ gives
\begin{equation}
S\approx\ln10\,\phi_t\left[1+\left(C_d+\frac Q{\phi_t}\right)\left(\frac1{C_{ox}}-\frac1{|C_{fe}|}\right)\right].
\end{equation}
Keep the gate stack and the mobile charge $Q_t/100$ fixed, and dope the substrate to $3\times10^{18}$ cm$^{-3}$. Then $C_d=0.52\ \mu$F/cm$^2$ and $Q/\phi_t=C_{ox}/100=0.049\ \mu$F/cm$^2$. The predicted saving is $59.5\times0.569/7.70\approx4.4$ mV/dec. A numerical solution with the full depletion field gives 67.4 mV/dec without the layer and 63.0 with it. In the undoped film at equal mobile charge the saving was 0.38.

Doping alone is not the criterion. In a fully depleted doped film the dopant charge is fixed. It shifts the voltages but adds nothing to $dQ/d\psi_s$.

\textbf{Q:} My real devices do have traps and short channels. Could I see an improvement for those reasons?

\textbf{A:} Yes. Interface traps of capacitance $C_{it}$ add a charge $C_{it}\psi_s$, so deep below threshold
\begin{equation}
V_g\approx\psi_s+\frac{C_{it}\psi_s}{C_{ins}},\qquad
S\approx\ln10\,\phi_t\left(1+\frac{C_{it}}{C_{ins}}\right).
\end{equation}
A density of $10^{12}$ traps per eV and cm$^2$ has $C_{it}=0.16\ \mu$F/cm$^2$. The swing is 61.5 mV/dec with oxide alone and 60.2 with the ferroelectric. A capacitance to a grounded back gate also draws charge through the gate stack, so the ferroelectric helps there too. The swing formula is then only a rough guide, because the potential varies across the film and part of the current flows away from the front surface.

In a short channel, source and drain hold part of the potential. Let $f$ be the fraction of a gate step lost at the film centre, so $S=\ln10\,\phi_t/(1-f)$. With negligible mobile charge, $f$ obeys Laplace's equation. It equals one at the source and drain, and $\varepsilon\,\partial f/\partial y=-Cf$ at the film surface, where $C$ is the gate-stack capacitance and $y$ the distance from mid-film. The slowest-decaying solution is $\cos(\kappa y/h)\cosh(\kappa z/h)$, with $z$ measured from mid-channel. The surface condition gives $\kappa\tan\kappa=Ch/\varepsilon$. Projecting the end value $f=1$ on $\cos(\kappa y/h)$ fixes the amplitude:
\begin{equation}
f\approx\frac{4\sin\kappa}{2\kappa+\sin2\kappa}\,
\frac1{\cosh(\kappa L/2h)} .
\end{equation}
Raising $C$ from $C_{ox}$ to $C_{ins}$ increases $\kappa$ and shortens the reach of the drain. For $L=20$ nm the swing falls from 65.4 to 61.8 mV/dec. These values use $f$ at one point. Integrating the current over the film and along the channel raises both by one to two mV/dec and gives a gain of 3.6 to 4.5 mV/dec, depending on gate and drain bias. This treats the gate stack as a local capacitor at each point along the channel. Lateral fields in a 10 nm ferroelectric weaken the effect: with a lateral relative permittivity of 20 to 30, the same slowest-mode estimate leaves a gain of only about 2 mV/dec. In both cases the ferroelectric repairs a loss that the ideal long transistor does not have.

\textbf{Q:} Can anything in this picture go clearly below the thermal limit while the transistor is still below threshold?

\textbf{A:} A floating metal between ferroelectric and oxide can, as long as the ferroelectric stays uniformly polarized. Its parasitic capacitance $C_p$ to the grounded electrodes adds a charge $C_pV_{int}$ to the ferroelectric, where $V_{int}$ is the metal's potential. With negligible channel charge and a linear ferroelectric, $V_g=V_{int}(1-C_p/|C_{fe}|)$, while the channel follows $V_{int}$. Hence
\begin{equation}
S\approx\ln10\,\phi_t\left(1-\frac{C_p}{|C_{fe}|}\right).
\end{equation}
For an assumed $C_p=1\ \mu$F/cm$^2$ this is 51.8 mV/dec, and $V_g(Q)$ stays single-valued up to $1\ \mu$C/cm$^2$. The charge now comes from the parasitic capacitor. The result requires that no leakage reaches the floating metal.

Uniform polarization is a separate condition. The metal fixes only the average of $D$, so neighbouring regions can polarize oppositely without changing the voltage on it. The Landau energy favours this splitting, and only the energy of the walls between regions opposes it. Once split, each region sits near $\pm P_r$, where $dE/dD=+2|\alpha|$. If the walls are pinned, the layer is then an ordinary positive capacitor, and the swing rises to about $59.5\,(1+2\times1/7.70)\approx75$ mV/dec. Walls that move freely shift until neither orientation is favoured. This keeps the field in the layer at zero, and the swing returns to the thermal limit. In both cases the amplification is gone.

\section*{Beside a real transistor}

\textbf{Q:} How much of this should I trust for hafnia on silicon?

\textbf{A:} The film, oxide and ferroelectric values are in the range of thin silicon devices with hafnium-zirconium oxide, but a 10 nm ferroelectric is thick for a 20 nm gate. The assumption with most at stake is the uniform negative capacitance itself. Real layers are polycrystalline and can split into domains, with or without a floating metal. With a lateral relative permittivity of 20 to 30, the uniform state of the 10 nm metal-free stack is unstable to polarization modulated at wavelengths up to about 20 to 25 nm unless the gradient energy is large, and the 18 nm layer is more unstable still. The hysteresis limits above guard only against uniform switching, and this model cannot say how far domains move the swing. Charge exchange is another concern. A tunnelling estimate with a 3.1 eV barrier and half the free-electron mass gives a factor of about $10^{-4}$ through 0.7 nm of oxide, so traps at the ferroelectric may fill during a slow sweep. At the charge that sets the 18 nm limit, the oxide field is 7 MV/cm, uncomfortably near breakdown, which is roughly 10 MV/cm. For the undoped film without a floating metal, short-channel coupling changes the conclusion most among the effects sized here: it raises the deep-subthreshold saving from 0.004 to about 4 mV/dec, or to about 2 if lateral fields in the ferroelectric are included. Temperature shifts the swing itself by more than that, since at 85 $^\circ$C the thermal limit is 71 mV/dec.

\textbf{Q:} What should I plot to tell a capacitance effect from something else?

\textbf{A:} Plot the gate-voltage difference between otherwise identical devices, with and without the layer, against channel charge. For the ideal long transistor at small drain bias, the model predicts a line of slope $1/|C_{fe}|$ at small charge, after any constant threshold shift is removed. An improvement that persists over many decades of falling current needs another source of charge, such as depletion, traps, electrode coupling or a floating metal, or else a process outside this quasi-static model.
